# Why hydrogen, with no core electrons, still gains from a pseudopotential: a program that tests the result

```python
"""Hydrogen 1s in plane waves: bare Coulomb potential against a smooth
Troullier-Martins (TM) pseudopotential. Hartree atomic units.

Result under test: with all waves k <= K = sqrt(2 Ecut), the Coulomb energy
error tends to 16/(3 pi K^3), thus Ecut^(-3/2), while the missing norm falls as
Ecut^(-5/2). At high cutoffs the TM error is far smaller; its final law is
2 J^2/(9 K^9).
Symbols: r_c = matching radius, p(r) = ln psi inside r_c, J = jump of the fifth
derivative of r*psi at r_c, phi(k) = momentum amplitude of psi.
"""
import math
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.special import sici

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
E_1S = -0.5
r_c = 1.0
x, w = np.polynomial.legendre.leggauss(600)
r_in = 0.5 * r_c * (x + 1)
w_in = 0.5 * r_c * w


def log_psi_coulomb(r):
    return -r - 0.5 * math.log(math.pi)


def tm_polynomial(c2):
    """Even polynomial matching ln psi and four derivatives at r_c."""
    fixed = Polynomial([0, 0, c2, 0, -c2**2 / 5])
    powers = [0, 6, 8, 10, 12]
    matrix = np.zeros((5, 5))
    target = np.array([log_psi_coulomb(r_c), -1.0, 0.0, 0.0, 0.0])
    for d in range(5):
        target[d] -= fixed.deriv(d)(r_c) if d else fixed(r_c)
        for i, n in enumerate(powers):
            term = Polynomial([0] * n + [1])
            matrix[d, i] = term.deriv(d)(r_c) if d else term(r_c)
    coef = np.zeros(13)
    coef[2], coef[4] = c2, -c2**2 / 5
    coef[powers] = np.linalg.solve(matrix, target)
    return Polynomial(coef)


def inner_charge(log_psi):
    return 4 * math.pi * np.sum(w_in * r_in**2 * np.exp(2 * log_psi(r_in)))


charge_coulomb = inner_charge(log_psi_coulomb)
c2 = brentq(lambda c: inner_charge(tm_polynomial(c)) - charge_coulomb,
            -2 / r_c, 0, xtol=1e-14)
p = tm_polynomial(c2)
dp, ddp = p.deriv(1), p.deriv(2)


def v_tm(r):
    """Potential inside r_c from inversion of the radial equation."""
    return E_1S + dp(r) / r + 0.5 * (dp(r)**2 + ddp(r))


def cin(z):
    """Integral of (1-cos t)/t from 0 to z."""
    out = np.zeros_like(z, dtype=float)
    m = z > 0
    out[m] = np.euler_gamma + np.log(z[m]) - sici(z[m])[1]
    return out


def levels(ecut, pseudo, min_radius=20.0):
    """Two lowest s levels in the basis sin(n pi r/R)/r with k <= K."""
    k_max = math.sqrt(2 * ecut)
    size = math.ceil(min_radius * k_max / math.pi)
    radius = (size + 0.5) * math.pi / k_max
    q = np.arange(2 * size + 1) * math.pi / radius
    s = -cin(q * radius)
    if pseudo:
        s += cin(q * r_c)
        s += (1 - np.cos(np.outer(q, r_in))) @ (w_in * v_tm(r_in))
    n = np.arange(1, size + 1)
    h = (s[n[:, None] + n] - s[np.abs(n[:, None] - n)]) / radius
    h[np.diag_indices(size)] += 0.5 * q[n]**2
    return eigvalsh(h, subset_by_index=[0, 1])


def error(ecut, pseudo):
    return levels(ecut, pseudo)[0] - E_1S


def phi(log_psi, k):
    """Momentum amplitude by quadrature inside r_c, exact integral outside."""
    inner = np.sin(np.outer(k, r_in)) @ (w_in * r_in * np.exp(log_psi(r_in)))
    a = 1 - 1j * k
    outer = np.imag(np.exp(-a * r_c) * (r_c / a + 1 / a**2))
    return math.sqrt(2 / math.pi) / k * (inner + outer / math.sqrt(math.pi))


def momentum_integral(log_psi, low, high, weight):
    k = low + 0.5 * (high - low) * (x + 1)
    density = 4 * math.pi * k**2 * phi(log_psi, k)**2
    return 0.5 * (high - low) * np.sum(w * density * weight(k))


def slope(e1, y1, e2, y2):
    return math.log(y2 / y1) / math.log(e2 / e1)


# Cusp tail, and missing norm from the numerical Fourier transform
k_test = 40.0
cusp_slope = -1 / math.sqrt(math.pi)
cusp_tail = -2 * math.sqrt(2 / math.pi) * cusp_slope / k_test**4
phi_c = phi(log_psi_coulomb, np.array([k_test]))[0]
phi_t = phi(p, np.array([k_test]))[0]
assert abs(phi_c / cusp_tail - 1) < 0.01
assert abs(phi_t) < 0.01 * phi_c
missing = {e: 1 - momentum_integral(log_psi_coulomb, 0, math.sqrt(2 * e),
                                    np.ones_like) for e in (160, 640)}
norm_slope = slope(160, missing[160], 640, missing[640])
assert abs(norm_slope + 2.5) < 0.03
for e, lost in missing.items():
    assert abs(lost / (32 / (5 * math.pi * (2 * e)**2.5)) - 1) < 0.03

# Coulomb energy error from diagonalization against the cusp law
cuts = [5, 10, 20, 40, 80, 160]
err_c = {e: error(e, False) for e in cuts + [640, 2560]}
err_t = {e: error(e, True) for e in cuts}
law = {e: 16 / (3 * math.pi * (2 * e)**1.5) for e in err_c}
for e in (40, 80, 160, 640, 2560):
    assert abs(err_c[e] / law[e] - 1) < 2 / math.sqrt(2 * e)
slope_c = slope(640, err_c[640], 2560, err_c[2560])
assert abs(slope_c + 1.5) < 0.05

# TM potential: smooth join, correct level, faster convergence
step = 1e-5
v_slope = (v_tm(r_c) - v_tm(r_c - step)) / step
assert abs(v_tm(r_c) + 1 / r_c) < 1e-9
assert abs(v_slope - 1 / r_c**2) < 1e-3
assert abs(v_tm(1e-3) - (E_1S + 3 * c2)) < 1e-5
assert abs(err_t[160]) < 1e-5
assert err_t[40] < err_c[40] / 10 and err_t[160] < err_c[160] / 100
slope_t = slope(10, err_t[10], 160, err_t[160])
assert slope_t < -2

# Variational TM error against the lost part of the momentum density
tail_ratio = {}
for e in (40, 80, 160):
    K = math.sqrt(2 * e)
    tail = momentum_integral(p, K, 6 * K, lambda k: 0.5 * k**2 - E_1S)
    tail_ratio[e] = err_t[e] / tail
    assert 0.7 < tail_ratio[e] < 1.02

# Final TM law: energy tail in a far window of wave numbers
J = r_c * math.exp(p(r_c)) * abs(p.deriv(5)(r_c))
k1, k2 = 64 * math.pi / r_c, 128 * math.pi / r_c
far_tail = momentum_integral(p, k1, k2, lambda k: 0.5 * k**2)
far_law = 2 * J**2 / 9 * (k1**-9 - k2**-9)
assert abs(far_tail / far_law - 1) < 0.10

# Transferability: the 2s level was not fitted
e_2s = levels(160, True, min_radius=40.0)[1]
assert abs(e_2s + 0.125) < 1e-3


def needed_cutoff(goal, pseudo):
    return brentq(lambda e: math.log(error(e, pseudo) / goal), 2, 500,
                  xtol=1e-3)


print(f"matching radius r_c = {r_c:.2f} bohr")
for n in range(0, 13, 2):
    print(f"TM coefficient c{n} = {p.coef[n]:.6f} bohr^-{n}")
print(f"charge inside r_c, Coulomb = {charge_coulomb:.6f} electrons")
print(f"charge inside r_c, TM = {inner_charge(p):.6f} electrons")
print(f"psi(0), Coulomb = {math.exp(log_psi_coulomb(0)):.5f} bohr^-3/2")
print(f"psi(0), TM = {math.exp(p(0)):.5f} bohr^-3/2")
print(f"TM potential at r = 0: {E_1S + 3 * c2:.5f} hartree")
print(f"phi(k = {k_test:.0f}/bohr), Coulomb = {phi_c:.4e} bohr^3/2")
print(f"phi(k = {k_test:.0f}/bohr), TM = {phi_t:.4e} bohr^3/2")
print("Ecut, Coulomb error, cusp law, TM error (all hartree)")
for e in cuts:
    print(f"{e:5d}  {err_c[e]:.4e}  {law[e]:.4e}  {err_t[e]:.4e}")
for e in (640, 2560):
    print(f"{e:5d}  {err_c[e]:.4e}  {law[e]:.4e}  (Coulomb only)")
for e in missing:
    print(f"missing Coulomb norm at {e} hartree = {missing[e]:.4e}")
print(f"exponent of missing norm, 160-640 hartree = {norm_slope:.3f}")
print(f"exponent of Coulomb error, 640-2560 hartree = {slope_c:.3f}")
print(f"mean exponent of TM error, 10-160 hartree = {slope_t:.2f}")
for e in tail_ratio:
    print(f"TM error / momentum tail at {e} hartree = {tail_ratio[e]:.3f}")
print(f"jump J = {J:.2f} bohr^-11/2")
print(f"far window = {k1:.1f} to {k2:.1f} bohr^-1")
print(f"far TM tail / final law (rounding affects last two digits) = {far_tail / far_law:.4f}")
for goal in (1e-3, 1e-4):
    ec, et = needed_cutoff(goal, False), needed_cutoff(goal, True)
    print(f"for error {goal * 1e3:.1f} millihartree:")
    print(f"  Coulomb cutoff = {ec:.1f} hartree = {ec * HARTREE_EV:.0f} eV")
    print(f"  TM cutoff = {et:.1f} hartree = {et * HARTREE_EV:.0f} eV")
    print(f"  ratio of plane-wave numbers = {(ec / et)**1.5:.1f}")
print(f"2s level, TM = {e_2s:.7f} hartree")
print(f"2s error, TM = {(e_2s + 0.125) * 1e3:.4f} millihartree")
print("every check passed")
```

Printed output:

```
matching radius r_c = 1.00 bohr
TM coefficient c0 = -0.791352 bohr^-0
TM coefficient c2 = -1.099381 bohr^-2
TM coefficient c4 = -0.241728 bohr^-4
TM coefficient c6 = 1.902962 bohr^-6
TM coefficient c8 = -2.354902 bohr^-8
TM coefficient c10 = 1.278658 bohr^-10
TM coefficient c12 = -0.266622 bohr^-12
charge inside r_c, Coulomb = 0.323324 electrons
charge inside r_c, TM = 0.323324 electrons
psi(0), Coulomb = 0.56419 bohr^-3/2
psi(0), TM = 0.45323 bohr^-3/2
TM potential at r = 0: -3.79814 hartree
phi(k = 40/bohr), Coulomb = 3.5125e-07 bohr^3/2
phi(k = 40/bohr), TM = -1.9802e-10 bohr^3/2
Ecut, Coulomb error, cusp law, TM error (all hartree)
    5  2.9627e-02  5.3684e-02  2.5795e-02
   10  1.3087e-02  1.8980e-02  7.8427e-03
   20  5.3177e-03  6.7106e-03  9.1073e-04
   40  2.0466e-03  2.3725e-03  5.1212e-05
   80  7.6218e-04  8.3882e-04  2.0927e-06
  160  2.7835e-04  2.9657e-04  8.4392e-08
  640  3.6007e-05  3.7071e-05  (Coulomb only)
 2560  4.5697e-06  4.6339e-06  (Coulomb only)
missing Coulomb norm at 160 hartree = 1.1023e-06
missing Coulomb norm at 640 hartree = 3.4677e-08
exponent of missing norm, 160-640 hartree = -2.495
exponent of Coulomb error, 640-2560 hartree = -1.489
mean exponent of TM error, 10-160 hartree = -4.13
TM error / momentum tail at 40 hartree = 0.958
TM error / momentum tail at 80 hartree = 0.988
TM error / momentum tail at 160 hartree = 0.993
jump J = 234.10 bohr^-11/2
far window = 201.1 to 402.1 bohr^-1
far TM tail / final law (rounding affects last two digits) = 1.0043
for error 1.0 millihartree:
  Coulomb cutoff = 66.2 hartree = 1802 eV
  TM cutoff = 19.6 hartree = 533 eV
  ratio of plane-wave numbers = 6.2
for error 0.1 millihartree:
  Coulomb cutoff = 321.0 hartree = 8735 eV
  TM cutoff = 30.0 hartree = 816 eV
  ratio of plane-wave numbers = 35.0
2s level, TM = -0.1249831 hartree
2s error, TM = 0.0169 millihartree
every check passed
```
